Surface stress of a hafnia nanosphere from its lattice contraction

**Question**

A free, roughly spherical hafnia particle has a diameter of 6 nm. Its lattice is shorter by 0.1 percent, in linear measure, than the lattice of a large stress-free crystal of the same phase and composition at the same temperature. Take the bulk modulus as K = 200 GPa, a rough value for hafnia. Assume at first that the particle is an elastically isotropic continuum, that the strains are small, and that the whole contraction is caused by a uniform, isotropic surface stress f.

(a) Find the volume strain and the pressure inside the particle.
(b) Relate this pressure to f and to the radius R, by a balance of forces and again by virtual work.
(c) Show that the strain is uniform and that the shear modulus does not affect it.
(d) Find f.
(e) Does the result give the surface energy?
(f) How does the contraction depend on size, and how can measurements at two sizes remove a constant error in the strain?
(g) What changes if the crystal is elastically anisotropic?
(h) How far can the value of f be trusted?

**Conventions.** The linear strain e is the change of length divided by the stress-free length, so a contraction has e < 0. The pressure P is positive in compression. The surface stress f is a force per unit length of a line drawn in the surface. It is positive when the surface pulls inward along itself, as a stretched skin does. A convenient unit relation is 1 GPa × 1 nm = 1 N/m.

**Answer to (a): volume strain and pressure**

Each length is multiplied by 1 + e, so the volume V and the stress-free volume V₀ are related by

V/V₀ = (1 + e)³ = 1 + 3e + 3e² + e³.

With e = −0.001 the full cube gives a volume strain of −0.2997 percent. The first-order term gives

ΔV/V₀ ≈ 3e = −0.30 percent,

which is accurate enough here. The bulk modulus is defined by the pressure needed for a small relative change of volume:

P = −K ΔV/V₀ = −3Ke.

The minus sign makes P positive when the volume decreases. Hence

P = −3 × 200 GPa × (−0.001) = 0.60 GPa.

The factor 3 comes from the three directions in which the lattice contracts. The bulk modulus multiplies the volume strain, not the linear strain.

**Answer to (b): pressure and surface stress**

*Balance of forces.* Consider the skin that covers the upper half of the sphere. The interior pushes outward on it with pressure P. At polar angle θ, a ring of the skin has area 2πR² sin θ dθ, and the upward component of the push is P cos θ per unit area. The sideways components cancel around the ring. The total upward force is

F_up = ∫ P cos θ · 2πR² sin θ dθ, from θ = 0 to π/2,

F_up = 2πR²P × [sin²θ/2] = πR²P.

The lower half of the skin pulls the upper half down along the rim. The rim has length 2πR and carries the force f per unit length, so

F_down = 2πRf.

The outside pressure is neglected; one atmosphere is about 0.00017 of the inner pressure found in (a). Equilibrium requires πR²P = 2πRf, and division by πR² gives

P = 2f/R.

*Virtual work.* Let the radius change by a small amount dR. The area A = 4πR² and the volume V = 4πR³/3 change by

dA = 8πR dR, dV = 4πR² dR.

Stretching the surface costs the work f dA. The elastic energy U of the compressed interior changes by dU = −P dV, because a compressed body gives up energy when it expands. At equilibrium the total energy is stationary:

f · 8πR dR − P · 4πR² dR = 0.

Division by 4πR² dR gives P = 2f/R again. A tensile surface stress, f > 0, thus compresses the interior. A compressive one, f < 0, would expand the lattice.

**Answer to (c): why the strain is uniform**

Part (a) assumed one strain for the whole particle. This has to be shown, since the force acts at the surface and one might expect the outer region to be strained more than the centre.

By symmetry each point moves radially by u(r). The strain along the radius is du/dr = u′. A circle of radius r becomes a circle of radius r + u, so the strain in each of the two tangential directions is u/r. Define the volume strain t and the difference q of the two strains:

t = u′ + 2u/r, q = u′ − u/r.

For an isotropic solid with shear modulus G, the radial and tangential stresses, positive in tension, are

σ_r = Kt + (4G/3)q,

σ_t = Kt − (2G/3)q.

The first term is the response to a change of volume and the second the response to a change of shape. Balance of forces on a small element of a spherical shell requires

dσ_r/dr + 2(σ_r − σ_t)/r = 0.

Since σ_r − σ_t = 2Gq, this becomes

K t′ + (4G/3) q′ + 4Gq/r = K t′ + (4G/3)(q′ + 3q/r) = 0.

Now write out the last bracket:

q′ = u″ − u′/r + u/r²,

3q/r = 3u′/r − 3u/r²,

q′ + 3q/r = u″ + 2u′/r − 2u/r².

The right-hand side is the derivative of t, because t′ = u″ + 2u′/r − 2u/r². The balance therefore reduces to

(K + 4G/3) t′ = 0.

The factor in front is positive, so t is a constant, which we call 3a. Since t = (r²u)′/r², we have (r²u)′ = 3ar², and integration gives

r²u = ar³ + b, or u = ar + b/r².

The displacement must stay finite at the centre, which requires b = 0. Then u = ar: the radial and tangential strains are both equal to a, at every r. Hence a is the linear strain e. The difference q vanishes and the shear modulus drops out of the stress:

σ_r = σ_t = 3Ke.

At the surface the radial stress must equal −P = −2f/R, so

3Ke = −2f/R, or e = −2f/(3KR).

The surface thus compresses the centre as strongly as the outer region, within this continuum model.

The conclusion was tested numerically by leaving u(r) free on a mesh of 40 radial elements and minimising the sum of elastic energy and surface work, with the value of f found in (d). For shear moduli of 60 GPa and 120 GPa the strain was −0.10000 percent in both cases, and it was the same at all mesh points within rounding.

**Answer to (d): the surface stress**

Solving P = 2f/R for f and inserting P = −3Ke gives

f = PR/2 = −(3/2)KRe.

The radius is half the diameter, R = 3 nm. Therefore

f = 0.60 GPa × 3 nm / 2 = 0.90 N/m.

The sign is positive, so the surface stress is tensile. As a check on the size of the forces, the rim pull is

2πRf = 2π × 3 nm × 0.90 N/m = 17.0 nN,

and the pressure integrated over the hemisphere gives the same force.

Two wrong factors can be recognised by their results. Using the linear strain in place of the volume strain gives 0.30 N/m, too small by a factor 3. Using the diameter in place of the radius gives 1.80 N/m, too large by a factor 2.

**Answer to (e): surface stress and surface energy**

It does not. The surface energy γ is the energy per unit area of surface. The surface stress measures the work of stretching a surface that already exists, with its number of atoms fixed. The total surface energy is γA, and for an isotropic stretch its change is

f dA = d(γA) = γ dA + A dγ.

Division by dA gives

f = γ + A dγ/dA.

In a simple liquid, atoms move from the interior to the surface as the area grows. The surface keeps its structure, γ does not change, and f = γ. In a solid the spacing of the surface atoms changes, so the second term is in general not zero. It can have either sign, and f itself can be negative. The lattice contraction gives the sum of the two terms and cannot separate them.

The value in (d) also belongs to the surface in its contracted state. Let f₀ be the surface stress at zero strain, and suppose that f changes linearly with the relative change of area, which is 2e:

f = f₀ + k · 2e.

With an assumed surface modulus k = 10 N/m,

f₀ = f − 2ke = 0.90 N/m + 0.02 N/m = 0.92 N/m.

For this assumed modulus the distinction changes the result by about 2 percent.

**Answer to (f): dependence on size**

At fixed f and K, the result of (c),

e = −2f/(3KR),

says that the contraction is inversely proportional to the radius. A sphere of 12 nm diameter with the same surface should contract by 0.05 percent. For a very large crystal the contraction vanishes, because the surface area per unit volume, 3/R, goes to zero.

This dependence helps to distinguish surface stress from other causes of a lattice change. Suppose that the measured strain contains an additional part d that does not depend on size, for example because the composition differs slightly from that of the reference crystal:

e_m(R) = d − 2f/(3KR).

Subtract the values for two radii R₁ and R₂. The constant d cancels:

e_m(R₁) − e_m(R₂) = −(2f/3K)(1/R₁ − 1/R₂).

Solving for f gives

f = −(3K/2) [e_m(R₁) − e_m(R₂)] / (1/R₁ − 1/R₂).

As an example, let d = −0.02 percent. The measured strains are then −0.12 percent at 6 nm and −0.07 percent at 12 nm. The small particle alone would suggest

f = −(3/2) × 200 GPa × 3 nm × (−0.0012) = 1.08 N/m,

which is 20 percent above the true value of the model. For the two sizes together, the strain difference is −0.0005 and the difference of inverse radii is 1/(3 nm) − 1/(6 nm) = 1/(6 nm), so

f = 300 GPa × 0.0005 × 6 nm = 0.90 N/m.

The method has a price. An error of 0.01 percent in the strain difference changes this result by 300 GPa × 0.0001 × 6 nm = 0.18 N/m, twice the effect of the same error in the single-particle formula. If each of the two strains has an independent standard error of 0.01 percent, the standard error of f is larger still, √2 × 0.18 N/m ≈ 0.25 N/m. The method also fails if f, d or the shape changes with size, for instance because the smaller particles have other facets, another phase or more oxygen vacancies.

**Answer to (g): an anisotropic crystal**

The common phases of hafnia at small sizes are not all cubic, and a crystal of lower symmetry in general contracts unequally along its axes under the same pressure. The surface stress is still taken as isotropic.

The pressure remains P = 2f/R to first order in the strain. A uniform stress equal to −P in every direction has no gradients, so it satisfies the balance of forces inside any homogeneous solid. It also gives the required inward force per area at every point of the spherical surface. The argument does not use the elastic constants.

For an orthorhombic crystal, let S_ij be the compliances that connect normal stresses to normal strains. The strain along axis i is

e_i = −P (S_i1 + S_i2 + S_i3).

The volume strain is the sum over the three axes:

e_a + e_b + e_c = −P × (sum of all nine S_ij) = −P/K.

Here K is the bulk modulus under hydrostatic pressure, the inverse of that sum. It follows that

f = PR/2 = −(KR/2)(e_a + e_b + e_c).

For an orthorhombic crystal the formula of (d) thus remains valid if e is the mean of the three axial strains. In a monoclinic crystal the cell angle changes as well, and e must be taken as one third of the volume strain of the cell.

For a numerical case, take a model stiffness with C₁₁, C₂₂, C₃₃ = 394.5, 374.8, 295.9 GPa and C₁₂, C₁₃, C₂₃ = 138.1, 118.4, 128.2 GPa. These are model parameters scaled to K = 200 GPa, not data for hafnia. At f = 0.90 N/m the axial strains are −0.0827, −0.0840 and −0.1333 percent. They add up to −0.300 percent, as they should. An energy minimisation in which the area of the deformed sphere was integrated numerically gave the same strains as the compliance formula.

If a single axis were used as though the crystal were isotropic, the formula of (d) would give 0.74, 0.76 or 1.20 N/m. The third value is one third too large, because the c axis of this model is the most compressible. A measured contraction should therefore be taken from the cell volume. If a single diffraction line of a non-cubic crystal is used, the elastic constants are needed as well. A cubic crystal contracts equally in all directions under this pressure, even if it is elastically anisotropic.

**Answer to (h): how far the value can be trusted**

*Nonlinear elasticity.* A solid usually becomes stiffer under compression. A simple model lets the bulk modulus grow linearly with pressure, with slope K′:

P = (K/K′) [(V₀/V)^K′ − 1].

With V₀/V = (1 + e)⁻³, expansion to second order in e gives

P ≈ −3Ke [1 − (3K′ + 1)e/2].

For an assumed K′ = 5 the correction is 16 × 0.001/2 = 0.8 percent. The full formula gives P = 0.605 GPa and f = 0.907 N/m, so linear elasticity is adequate here.

*Input errors.* The formula is a product of K, R and e, so relative errors carry over directly. An error of 0.5 nm in the diameter changes f by 0.075 N/m. An error of 20 GPa in K changes it by 0.09 N/m, and so does an error of 0.01 percent in the linear strain. If these three are independent standard errors, their squares add:

√(0.075² + 0.09² + 0.09²) N/m ≈ 0.15 N/m.

*Shape.* Small oxide particles often have facets. For any shape with surface area A and volume V, a uniform scaling changes them by dA/A = 2 de and dV/V = 3 de, so the virtual work of (b) gives the mean pressure

P = 2fA/(3V).

For a sphere A/V = 3/R, and the earlier result returns. In a faceted particle the strain is in general not uniform, and e then stands for its mean over the volume and over three perpendicular directions. In an elongated or flat particle the strains along these directions can differ strongly. If such a particle is also a non-cubic crystal, the mean strain need not equal −P/(3K) exactly. Other shapes have more surface for the same volume. If R is taken from the sphere of equal volume, the formula of (d) gives an f that is too large by about 10 percent for a regular truncated octahedron and by 24 percent for a cube, with the same f on all facets.

*Temperature.* The particle and the reference must be compared at the same temperature. With a rough thermal expansion of 6 × 10⁻⁶ per kelvin, a mismatch of 50 K produces a strain of 0.03 percent, which corresponds to 0.27 N/m. If the particle is the colder of the two, part of its contraction is thermal, and the inferred f is too large by this amount. If it is the warmer, f is too small by the same amount.

*The continuum picture.* The outermost 0.3 nm, roughly the thickness of an atomic layer, contains

1 − (2.7/3.0)³ = 27 percent

of the volume. The model treats the surface as a sheet without thickness and the rest as bulk material. At 6 nm a considerable part of the particle has altered bonding, and a lattice parameter averaged over all atoms need not be that of the interior. The elastic calculation does not tell how large this error is; an atomistic calculation would be needed.

*Comparison with real hafnia.* The diameter lies in the nanometre range that matters for hafnia ferroelectrics, and a surface stress of the order of 1 N/m is a common magnitude for solids. The value of 200 GPa is a rough one, and the modulus depends on phase and composition. Grains in a memory capacitor break the assumption of a free sphere: they touch electrodes and other grains, which can impose strains of their own. Dopants and oxygen vacancies also change the lattice parameter. Each 0.01 percent of mean linear strain from such a source shifts the inferred f by 0.09 N/m, so an unrecognised strain of 0.1 percent would be as large as the whole signal. Nor does the result settle which phase forms. That requires at least the bulk and surface energies of the competing phases, and the contraction supplies neither.

The data thus support f ≈ 0.9 N/m on the condition that the whole contraction is elastic and due to the surface. The elastic formula cannot test that condition from one particle size. Measurements at several sizes, made on the same phase and at the same temperature, give a partial test through the predicted proportionality to 1/R. A clear departure that errors in the measured strains and diameters cannot explain would point to a failure of the condition, to a change of f, K or the shape with size, or to a limit of the continuum picture in the smallest particles. Agreement would not prove the condition, because a change of composition or bonding confined to a thin surface layer of fixed thickness also gives a mean strain nearly proportional to 1/R.

Computed values

```
Diameter: 6.0 nm; radius: 3.0 nm
Bulk modulus (rough): 200 GPa
Linear strain: -0.10 %
Volume strain, first order: -0.30 %
Volume strain, full cube: -0.2997 %
Inner pressure: 0.600 GPa
Surface stress: 0.900 N/m
Rim pull: 16.96 nN; hemisphere push: 16.96 nN
Slip, linear strain used as volume strain: 0.30 N/m
Slip, diameter used as radius: 1.80 N/m
Finite elements, strain for G = 60 GPa: -0.10000 %
Finite elements, strain for G = 120 GPa: -0.10000 %
Strain shift, 40 to 80 elements: 2.6e-16 %
Strain at 12 nm diameter: -0.0500 %
Assumed constant strain offset: -0.02 %
Measured strains with offset, 6 and 12 nm: -0.120, -0.070 %
f from 6 nm alone with offset: 1.080 N/m
f from the two sizes: 0.900 N/m
Model stiffness C11, C22, C33: 394.5, 374.8, 295.9 GPa
Model stiffness C12, C13, C23: 138.1, 118.4, 128.2 GPa
Axial strains a, b, c: -0.0827, -0.0840, -0.1333 %
f from one axis a, b, c: 0.744, 0.756, 1.200 N/m
Assumed pressure derivative of K: 5 (no unit)
Nonlinear pressure: 0.6048 GPa; nonlinear f: 0.9072 N/m
Strain at nonlinear energy minimum: -0.1000 %
Assumed surface modulus: 10 N/m
f of the unstrained surface: 0.920 N/m
Rough thermal expansion: 6e-06 1/K; mismatch: 50 K
Thermal strain: 0.030 %; error of f: 0.270 N/m
Strain error 0.01 %: error of f 0.090 N/m
Diameter error 0.5 nm: error of f 0.075 N/m
Bulk modulus error 20 GPa: error of f 0.090 N/m
Outside pressure / inner pressure: 1.7e-04 (no unit)
Volume share of outer 0.3 nm shell: 27.1 %
```
